# Bottom-to-top etch-rate ratio in a deep hole from a molecular balance, part 2

The problem is to find the etch rate at the bottom of a deep cylindrical hole relative to that of the open surface beside it. The hole has depth $L$, diameter $d$ and aspect ratio $L/d$; its flat floor and open mouth have equal areas $A$. Lengths are in nm and etch rates in nm/min. The example has $d=200$ nm, $L=1000$ nm, $S=0.1$ and an open-surface rate of 300 nm/min.

A flux is a number of molecules per unit area and time. The flux entering the mouth, $\nu_t$, is uniform and also strikes the open surface. The floor-averaged collision flux $\nu_b$ counts every collision, including repeated ones. A floor collision causes reaction with probability $S$. A surface receiving flux $\nu$ recedes at speed $R=S\nu v$, where $v$ is the volume removed per reacting molecule; $R_t$ and $R_b$ are the open-surface and mean floor rates.

Molecules do not collide with one another in the hole. Entering and re-emitted molecules follow the cosine distribution, and the sidewalls are unreactive. Diffuse exchange is symmetric under path reversal.

$K$ is the probability that an entering molecule reaches the floor before leaving through the mouth. It is computed by dividing the wall into rings that each re-emit uniformly. A molecule emitted at floor point $r$ escapes before striking the floor again with probability $e(r)$. The first-arrival flux at $r$ is $\nu_t e(r)$, and the floor average is $\langle e\rangle=K$.

If unreacted molecules leave uniformly over the floor, the flux balance gives
$$\boxed{\frac{R_b}{R_t}=\frac{\nu_b}{\nu_t}=\frac{K}{Q},\qquad Q=K+S-KS.} \tag{4}$$
A molecule that reaches the floor strikes it $1/Q$ times on average. Equivalently,
$$\frac{R_t}{R_b}=\frac{K+S(1-K)}{K}=1+\frac{S(1-K)}{K}. \tag{5}$$
The ratio $R_b/R_t$ is one half when $K=S/(1+S)$.

Uniform re-emission from the floor is an idealization, because a molecule actually leaves near the point where it landed.

### A floor that re-emits where molecules land

Now let each unreacted molecule leave from its landing point, still with the cosine distribution. Let $M(r,r')\,dA'$ be the probability that a molecule emitted at $r$ makes its next floor collision in $dA'$ at $r'$. The flat floor cannot see itself, so these returns go by way of the walls. Path reversal gives $M(r,r')=M(r',r)$. For any function $u$ on the floor, define
$$(Mu)(r)=\int_{\rm floor}M(r,r')u(r')\,dA',\qquad
\langle u,w\rangle=\frac1A\int_{\rm floor}u\,w\,dA .$$
A molecule emitted at $r$ either escapes or returns, hence $M1=1-e$.

Let $f(r)$ be the floor flux divided by $\nu_t$, and let $q=1-S$ be the survival probability. First arrivals and returns together give
$$f=e+qMf .$$
With $B=1-qM$, this is $Bf=e$. For $S>0$, the inverse of $B$ exists as the sum over repeated returns, $1+qM+q^2M^2+\cdots$. The sum converges because $q<1$ and no return probability exceeds 1. The actual rate ratio, averaged over the floor, is
$$F=\langle1,f\rangle=\langle1,B^{-1}e\rangle .$$

Take $0<S<1$. Since $e=(1-M)1$ and
$$1-M=\frac1q(1-qM)-\frac{1-q}{q}=\frac{B-S}{q},$$
the ratio becomes
$$F=\frac1q-\frac Sq\,\langle1,B^{-1}1\rangle . \tag{8}$$

To evaluate the last average, first apply $B$ to the constant function:
$$B1=1-q(1-e)=S+qe .$$
Its floor average is $S+qK=Q$. Put $\varepsilon=e-K$, so that $\langle1,\varepsilon\rangle=0$ and $B1=Q+q\varepsilon$. Acting with $B^{-1}$ gives $1=Q\,B^{-1}1+q\,B^{-1}\varepsilon$, or
$$B^{-1}1=\frac{1-q\,B^{-1}\varepsilon}{Q}. \tag{9}$$
Taking the floor average yields
$$\langle1,B^{-1}1\rangle=\frac{1-q\langle1,B^{-1}\varepsilon\rangle}{Q}.$$
Because $B$ is symmetric, $\langle1,B^{-1}\varepsilon\rangle=\langle B^{-1}1,\varepsilon\rangle$. Inserting (9) and using $\langle1,\varepsilon\rangle=0$ gives
$$\langle B^{-1}1,\varepsilon\rangle=-\frac qQ\langle\varepsilon,B^{-1}\varepsilon\rangle .$$
Therefore
$$\langle1,B^{-1}1\rangle=\frac1Q+\frac{q^2}{Q^2}\langle\varepsilon,B^{-1}\varepsilon\rangle .$$
Substitution into (8) produces the constant part $(Q-S)/(qQ)$. Since $Q-S=qK$, this equals $K/Q$. The other part contains $(S/q)q^2=Sq$, and so
$$\frac KQ-F=\frac{S(1-S)}{Q^2}\,\langle\varepsilon,B^{-1}\varepsilon\rangle . \tag{10}$$

### Sign and size of the difference

The right side of (10) can be bounded without solving for the flux. From $|u(r)u(r')|\le[u(r)^2+u(r')^2]/2$ and the symmetry of $M$,
$$|\langle u,Mu\rangle|\le\langle u^2,M1\rangle\le\langle u,u\rangle .$$
It follows that $\langle u,Bu\rangle\ge(1-q)\langle u,u\rangle=S\langle u,u\rangle$.

Set $w=B^{-1}\varepsilon$ and $c=\langle\varepsilon,w\rangle=\langle w,Bw\rangle$. Then $c\ge S\langle w,w\rangle\ge0$. The Cauchy–Schwarz inequality gives
$$c^2\le\langle\varepsilon,\varepsilon\rangle\langle w,w\rangle\le\langle\varepsilon,\varepsilon\rangle\,\frac cS .$$
Thus $c\le\mathrm{Var}(e)/S$, where $\mathrm{Var}(e)=\langle\varepsilon,\varepsilon\rangle$ is the area-weighted variance of the escape probability. Equation (10) becomes
$$0\le\frac KQ-F\le\frac{(1-S)\,\mathrm{Var}(e)}{Q^2}. \tag{11}$$

The compact formula is an upper bound on the floor-averaged ratio. For $0<S<1$, equality requires $w=0$, hence $\varepsilon=0$, which means that every floor point has the same escape probability. At $S=1$, no molecule is re-emitted and $F=\langle e\rangle=K$. At $S=0$, the uniform flux $f=1$ satisfies the balance, since $e+(1-e)=1$. The formula then agrees with the resolved result in both cases.

The sign has a physical origin. First arrivals are distributed in proportion to $e(r)$, so they favour places from which escape is easier. If they are re-emitted where they landed, their mean escape probability is $\langle e^2\rangle/K=K+\mathrm{Var}(e)/K$, which exceeds $K$ unless $e$ is uniform. Uniform re-emission removes this correlation and overestimates the number of returns.

The effect on the average rate is small in the cylinder. Scanned aspect ratios ran from 0.25 to 20, with $S$ equal to 0.01, 0.1, 0.5 and 0.9. The largest excess of the formula was 0.2% of the resolved ratio, at aspect ratio 0.25 and $S=0.5$. Both inequalities in (11) were tested throughout this scan. A further test with a uniformly re-emitting floor recovered $K/Q$ within numerical error.

A small error in the average does not make the floor flux uniform. At aspect ratio 1 and $S=1$, the mean flux on the inner disc of half the hole radius is $0.563\,\nu_t$, compared with $0.514\,\nu_t$ over the whole floor. The inner disc therefore etches about 9% faster than the average. A calculation of the floor shape needs $f(r)$; equation (4) supplies the mean rate of a flat floor.

### Worked example

The parameters are round model values: $d=200$ nm, $L=1000$ nm, $S=0.1$ and $R_t=300$ nm/min. Practical units suit this problem better than atomic units.

Collisionless transport is checked first. A hard-sphere molecule of diameter $\sigma$ sweeps out a collision cross-section $\pi\sigma^2$ in a gas of number density $p/(k_BT)$, where $p$ is the pressure, $T$ the temperature and $k_B$ Boltzmann's constant. The relative velocity of two independent thermal molecules has twice the variance of a single velocity, so the mean relative speed is $\sqrt2$ times the mean speed. The mean free path is therefore
$$\lambda=\frac{k_BT}{\sqrt2\,\pi\sigma^2p}.$$
For $p=1$ Pa, $T=300$ K and $\sigma=0.4$ nm, it is 5.8 mm. The longest straight flight inside the hole is $\sqrt{L^2+d^2}\approx1020$ nm. Even a hundred such flights add up to only about 0.1 mm, so gas collisions in the hole are negligible at this pressure.

The aspect ratio is $1000/200=5$, for which the ring calculation gives $K=0.1909$. Then
$$Q=0.1909+0.1-0.1909\times0.1=0.2718,$$
$$\frac{R_b}{R_t}=\frac{0.1909}{0.2718}=0.702,\qquad
R_b=0.702\times300=211\ \text{nm/min}.$$
In SI units, the bottom rate is $3.51\times10^{-9}$ m/s. Resolving the re-emission positions changes the ratio from 0.7024 to 0.7022, so this refinement is unimportant here.

A molecule that reaches the floor strikes it $1/0.2718=3.68$ times on average. The fraction of entering molecules consumed by the floor is $S\nu_b/\nu_t=0.1\times0.702=0.070$. Most of the supply escapes, yet the bottom rate is still 70% of the open-surface rate. These statements are compatible because an open surface with $S=0.1$ also consumes only one tenth of the molecules striking it.

Random molecular flights provide a check that does not use the flux balance. They gave a ratio of $0.707\pm0.004$ and a mean of $3.69\pm0.01$ floor visits per arriving molecule, where the uncertainties are standard errors. Each result lies between one and two standard errors above the formula. The tests required agreement within five.

The bottom rate falls to half the open-surface rate when $K=0.1/1.1=0.0909$. Solving for the depth with the resolved floor flux gives an aspect ratio of 12.4, or a depth of about 2480 nm. The transmission at that depth agrees with the predicted 0.0909 to the digits printed.

### Sensitivity and advance of the floor

The input errors that matter most can be read from derivatives. Since $Q=S+(1-S)K$,
$$\frac{\partial(K/Q)}{\partial K}=\frac{Q-K(1-S)}{Q^2}=\frac S{Q^2},\qquad
\frac{\partial(K/Q)}{\partial S}=-\frac{K(1-K)}{Q^2}.$$
Multiplying the first by $K$ and dividing by the ratio $K/Q$ gives the relative sensitivity $S/Q$. The same operation with $S$ gives $-S(1-K)/Q$. In the example these are $0.37$ and $-0.30$. To first order, a 10% increase in $K$ raises the bottom rate by 3.7%, while a 10% increase in $S$ lowers the ratio by 3.0%. The latter figure applies to the ratio; the open-surface rate itself is proportional to $S$ if the incoming flux is held fixed.

As the floor advances, $K$ must be recomputed for the current depth. The gas can be treated as steady if its distribution adjusts before the depth changes appreciably. Then $dL/dt=R_b$, and equation (5) gives the time needed to etch from $L_0$ to $L_1$:
$$t=\frac1{R_t}\int_{L_0}^{L_1}\left[1-S+\frac S{K(L)}\right]dL .$$
Here $L$ is the full transport depth. If molecules must first pass through an opening in a mask of the same cross-section, the mask thickness belongs to $L$, and $L_0$ equals that thickness at the start. This presumes mask walls that are unreactive and diffuse and a mask that does not erode; $R_t$ is then the rate of an unmasked surface of the etched material. The integral also takes $S$ to be independent of depth, which fails if the reaction depends on an ion flux that weakens as the hole deepens.

### Reactions on the sidewall

Suppose that each wall collision removes a molecule with a small probability $w$. A small $w$ does not by itself justify neglecting the walls, because a molecule may strike them many times.

Without any reactions, the uniform flux $\nu_t$ solves the balance on every surface. The mean number of wall collisions per entering molecule is then the wall area divided by the mouth area,
$$\frac{\pi dL}{\pi d^2/4}=\frac{4L}{d}.$$
Reactions can only lower the fluxes, so wall removal affects at most a fraction $4wL/d$ of the entering molecules. With uniform floor re-emission, a removed molecule would otherwise have made at most $1/Q$ further floor collisions on average. The rate ratio is therefore reduced by at most $4wL/(dQ)$. Relative to $K/Q$, the reduction is at most $4wL/(dK)$. Wall reactions may be neglected when
$$\frac{4wL}{dK}\ll1 .$$
This condition is sufficient, though not necessary, and its left side is a bound, not an estimate of the reduction.

In the example, $w=0.01$ gives $4wL/d=0.2$, and division by $K=0.1909$ gives 1.05. The condition fails. The resolved calculation finds that the rate ratio drops from 0.702 to 0.490, a reduction of 30%. A wall probability ten times smaller than $S$ therefore has a large effect: the wall has twenty times the floor's area.

### Changes of geometry or chemistry

If the mouth area $A_t$ differs from the floor area $A_b$, path reversal gives $A_tK=A_b\kappa$, where $\kappa$ is the mean escape probability from the floor. First arrivals per unit floor area are $\kappa\nu_t$. With uniform re-emission, the floor balance is
$$\nu_b=\kappa\nu_t+(1-\kappa)(1-S)\nu_b .$$
Collecting the terms in $\nu_b$ gives $\nu_b/\nu_t=\kappa/(\kappa+S-\kappa S)$. A tapered hole thus keeps the form of the result, with $K$ replaced by $\kappa=A_tK/A_b$. The transmission $K$ must be computed for the tapered shape.

If the floor and the open surface have different reaction probabilities $S_b$ and $S_t$, but the same removed volume per reaction, the floor flux contains $S_b$ and the rate prefactors no longer cancel:
$$\frac{R_b}{R_t}=\frac{S_b}{S_t}\,\frac K{K+S_b-KS_b}.$$
This case arises, for example, when ion bombardment changes the reaction probability by different amounts on the two surfaces. If ions rather than neutral molecules limit the rate, the present ratio does not describe it.

If $S$ depends on the local flux, the floor balance becomes an equation to be solved for $\nu_b$:
$$K\nu_t=\{K+S(\nu_b)-KS(\nu_b)\}\,\nu_b .$$
The rate ratio is then $S(\nu_b)\nu_b/[S(\nu_t)\nu_t]$, again for equal removed volumes. This form assumes a uniform floor flux, because a nonlinear reaction law does not act on the average flux alone.

The sidewall reflection law also matters. Mirror reflection from a straight vertical wall leaves the vertical velocity unchanged. Every entering molecule then reaches the floor, so $K=1$, and every unreacted molecule leaving the floor escapes. The rate ratio is 1 at any depth. The strong depth dependence in the numerical output belongs to diffuse sidewalls, and a $K$ computed for them should not be used for walls that reflect partly like mirrors.

## Values computed for the example and the checks

```
hole diameter = 200 nm; depth = 1000 nm
aspect ratio = 5.0; S = 0.10
open-surface etch rate = 300 nm/min
gas: 1.0 Pa, 300 K, collision diameter 0.4 nm
mean free path = 5.83 mm
mean free path / hole diameter = 2.91e+04
aspect ratio | K | formula ratio | resolved ratio (S = 0.1)
 0.25 | 0.8013 | 0.9758 | 0.9750
 1.00 | 0.5142 | 0.9137 | 0.9132
 2.00 | 0.3566 | 0.8471 | 0.8468
 5.00 | 0.1909 | 0.7024 | 0.7022
10.00 | 0.1093 | 0.5511 | 0.5509
20.00 | 0.0595 | 0.3873 | 0.3873
largest relative excess of formula in scan = 0.204 %
  found at aspect ratio 0.25, S = 0.50
relative K change, 400 to 800 wall rings = 7.52e-04
example K = 0.1909
example rate ratio, formula = 0.7024
example rate ratio, resolved floor = 0.7022
example bottom etch rate = 210.7 nm/min
trajectories per run = 300000
trajectory K = 0.1904 +/- 0.0007
trajectory rate ratio = 0.7070 +/- 0.0037
fraction of entering molecules consumed = 0.0707
mean floor visits per arriving molecule, formula = 3.678
mean floor visits, trajectories = 3.694 +/- 0.013
inner half-radius disc at aspect ratio 1:
  arrival flux / mouth flux = 0.5621 +/- 0.0025
  escape probability = 0.5610 +/- 0.0009
  ring calculation = 0.5626; whole-floor K = 0.5142
half-rate aspect ratio at S = 0.1: 12.40
half-rate depth = 2479 nm
K there = 0.0909; S/(1+S) = 0.0909
sidewall reaction probability = 0.01
example rate ratio with sidewall loss = 0.4901
```
